# Oxide growth with an exponentially ageing diffusivity: a numerical check

```python
"""
Oxide growth with an ageing diffusivity.

Result under test: if D(t) = D0*exp(-t/s) in the whole film and the interface
rate k is constant, then u = exp(-t/s) obeys a linear equation in thickness x,
    du/dx + u/ell = -x/(L*ell),
and growth stops at
    xf = ell*(1 + W0(a*exp(x0/ell - 1))),   a = (L + x0 - ell)/ell.

Symbols: v = linear growth rate k*C/N, C = oxidant solubility,
N = oxidant built into unit volume of oxide, L = D0/k, ell = v*s,
x0 = initial thickness, B = 2*v*L = parabolic constant, W0 = Lambert function.
The worked example uses nm and hours.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp, quad
from scipy.special import lambertw


def thickness(t, v, L, s, x0):
    """Closed-form thickness at time t (t = inf gives the final value)."""
    ell = v * s
    u = np.exp(-t / s)
    a = (L + x0 - ell) / ell
    w = lambertw(a * np.exp(x0 / ell - 1 + L * u / ell)).real
    return ell - L * u + ell * w


def final_thickness(v, L, s, x0):
    ell = v * s
    a = (L + x0 - ell) / ell
    return ell * (1 + lambertw(a * np.exp(x0 / ell - 1)).real)


def integrate(rate, x0, times):
    """Direct numerical integration of dx/dt = rate(t, x)."""
    sol = solve_ivp(lambda t, y: [rate(t, y[0])], (0.0, times[-1]), [x0],
                    t_eval=times, method="LSODA", rtol=1e-10, atol=1e-11)
    assert sol.success
    return sol.y[0]


def ageing_rate(v, L, s):
    def rate(t, x):
        u = np.exp(-t / s)
        return v * u / (u + x / L)
    return rate


# General parameters: closed form, linear equation, bound and final value.
rng = np.random.default_rng(4)
worst = 0.0
for _ in range(20):
    v_r, s_r = rng.uniform(0.5, 2.0, 2)
    ell_r = v_r * s_r
    L_r = ell_r * 10 ** rng.uniform(-1.5, 1.5)
    x0_r = ell_r * rng.uniform(0.0, 2.0)
    times = s_r * np.array([0.3, 1.0, 1.001, 3.0, 8.0, 30.0])
    x_num = integrate(ageing_rate(v_r, L_r, s_r), x0_r, times)
    x_formula = thickness(times, v_r, L_r, s_r, x0_r)
    worst = max(worst, np.max(np.abs(x_num - x_formula)) / ell_r)
    u_num = np.exp(-times / s_r)
    line = L_r * u_num + x_num - ell_r
    decay = (L_r + x0_r - ell_r) * np.exp(-(x_num - x0_r) / ell_r)
    assert np.max(np.abs(line - decay)) < 1e-6 * (L_r + x0_r + ell_r)
    slope = (u_num[2] - u_num[1]) / (x_num[2] - x_num[1])
    u_mid = 0.5 * (u_num[2] + u_num[1])
    x_mid = 0.5 * (x_num[2] + x_num[1])
    linear_rhs = -(u_mid + x_mid / L_r) / ell_r
    # the finite difference divides integration errors by a small step
    assert abs(slope / linear_rhs - 1) < 1e-4
    xf_r = final_thickness(v_r, L_r, s_r, x0_r)
    assert abs(x_num[-1] - xf_r) < 1e-6 * ell_r
    assert x0_r < xf_r < np.sqrt(x0_r**2 + 2 * L_r * ell_r)
assert worst < 1e-6

# Special case L + x0 = ell: thickness is linear in exp(-t/s).
times = np.array([0.5, 1.0, 4.0])
x_special = integrate(ageing_rate(1.5, 1.0, 1.0), 0.5, times)
assert np.allclose(x_special, 1.5 - np.exp(-times), atol=1e-7)

# Limits for a bare start, lengths in units of ell.
small_L, large_L = 1e-3, 1e6
x_small = integrate(ageing_rate(1.0, small_L, 1.0), 0.0, [40.0])[-1]
x_large = integrate(ageing_rate(1.0, large_L, 1.0), 0.0, [40.0])[-1]
small_limit = np.sqrt(2 * small_L) - 2 * small_L / 3
large_limit = np.log(large_L) - np.log(np.log(large_L) - 1)
assert abs(small_limit / x_small - 1) < 5e-4
# the large-L series converges only logarithmically
assert abs(large_limit / x_large - 1) < 0.025

# Worked example: rough values for dry oxidation of (111) silicon near 1273 K.
v, L, s, x0 = 70.0, 80.0, 2.0, 20.0
temperature = 1273.0
ell, B = v * s, 2 * v * L
xf = final_thickness(v, L, s, x0)
upper_bound = np.sqrt(x0**2 + B * s)
table_times = np.array([1.0, 2.0, 4.0, 8.0, 16.0])
aged = thickness(table_times, v, L, s, x0)
unaged = integrate(lambda t, x: v / (1 + x / L), x0, table_times)
assert np.allclose(aged, integrate(ageing_rate(v, L, s), x0, table_times),
                   atol=1e-5)
assert np.allclose(unaged**2 + 2 * L * unaged,
                   x0**2 + 2 * L * x0 + B * table_times, rtol=1e-7)

x99 = 0.99 * xf
u99 = ((L + x0 - ell) * np.exp(-(x99 - x0) / ell) - x99 + ell) / L
t99 = -s * np.log(u99)
assert abs(integrate(ageing_rate(v, L, s), x0, [t99])[-1] - x99) < 1e-5

t_late = 8 * s
gap_num = xf - integrate(ageing_rate(v, L, s), x0, [t_late])[-1]
gap_formula = ell * L / xf * np.exp(-t_late / s)
assert abs(gap_num / gap_formula - 1) < 2e-3

# A residual diffusivity fraction restores parabolic growth.
def residual_rate(fraction):
    def rate(t, x):
        u = fraction + (1 - fraction) * np.exp(-t / s)
        return v * u / (u + x / L)
    return rate


residual_results = []
for fraction in (0.01, 0.1, 0.5):
    x_res = integrate(residual_rate(fraction), x0, [10.0, 40.0, 80.0])
    residual_results.append((fraction, x_res[0], x_res[1]))
    gain = (x_res[2]**2 - x_res[1]**2
            + 2 * fraction * L * (x_res[2] - x_res[1]))
    assert abs(gain / (fraction * B * 40.0) - 1) < 1e-5

# Hyperbolic ageing 1/(1+t/s), integrated in log time: no final thickness.
log_times = np.array([20.0, 40.0])
x_hyper = integrate(lambda q, x: ell / (np.exp(-q) + x / L), x0, log_times)
hyper_ratio = (x_hyper[1]**2 - x_hyper[0]**2) / (2 * L * ell * 20.0)
assert abs(hyper_ratio - 1) < 1e-5

# Each layer ages from its own birth: explicit sum over layers.
def layer_sum(steps):
    dt = 12 * s / steps
    birth = dt * np.arange(steps)
    layers = np.zeros(steps)
    for n in range(steps):
        now = birth[n]
        resistance = x0 * np.exp(now / s)
        resistance += np.dot(layers[:n], np.exp((now - birth[:n]) / s))
        layers[n] = dt * v / (1 + resistance / L)
    return x0 + layers.sum()


xf_layers = x0 + quad(lambda R: ell / (ell + R + R**2 / L), x0, np.inf)[0]
xf_layer_sum = 2 * layer_sum(4000) - layer_sum(2000)
# extrapolated first-order time steps leave a small second-order error
assert abs(xf_layers - xf_layer_sum) < 0.02

# Interface rate ageing together with the diffusivity.
xf_both = -L + np.sqrt((L + x0)**2 + 2 * L * ell)
x_both = integrate(lambda t, x: v * np.exp(-t / s) / (1 + x / L),
                   x0, [30 * s])[-1]
assert abs(xf_both - x_both) < 1e-5

# Full moving-boundary diffusion, with oxidant stored in the film.
def stored_oxidant_growth(ratio, t_end, cells=40):
    """ratio = C/N; concentration is scaled by the solubility C."""
    h = 1.0 / cells
    grid = h * np.arange(1, cells)
    k = v / ratio

    def interface_value(c, x, D):
        g = D / (2 * h * x)
        source = g * (4 * c[-1] - c[-2])
        b = k + 3 * g
        return 2 * source / (b + np.sqrt(b * b + 4 * v * source))

    def rhs(t, y):
        c, x = y[:-1], y[-1]
        D = k * L * np.exp(-t / s)
        c_end = interface_value(c, x, D)
        full = np.concatenate(([1.0], c, [c_end]))
        speed = v * c_end
        first = (full[2:] - full[:-2]) / (2 * h)
        second = (full[2:] - 2 * full[1:-1] + full[:-2]) / h**2
        change = grid * speed / x * first + D / x**2 * second
        return np.append(change, speed)

    start = 1 - grid * x0 / (L + x0)
    sol = solve_ivp(rhs, (0.0, t_end), np.append(start, x0),
                    method="BDF", rtol=1e-8, atol=1e-10)
    assert sol.success
    return sol.y[-1, -1], sol.y[:-1, -1], grid


t_end = 16 * s
ratio_1, ratio_2 = 0.004, 0.002
x_pde_1, _, _ = stored_oxidant_growth(ratio_1, t_end)
x_pde_2, profile, grid = stored_oxidant_growth(ratio_2, t_end)
x_ref = thickness(t_end, v, L, s, x0)
shift_1, shift_2 = x_pde_1 - x_ref, x_pde_2 - x_ref
assert abs(2 * x_pde_2 - x_pde_1 - x_ref) < 0.01
assert abs(shift_1 / shift_2 - 2) < 0.1
profile_error = np.max(np.abs(profile - (1 - grid)))
assert profile_error < 0.01
real_ratio = 5e16 / 2.2e22      # rough O2 solubility / O2 built into SiO2
real_shift = shift_2 / ratio_2 * real_ratio

# Fast initial dry growth: rough enhancement of k while the film is thin.
boost, boost_length = 3.0, 7.0
def boosted_rate(t, x):
    u = np.exp(-t / s)
    enhancement = 1 + boost * np.exp(-x / boost_length)
    return v * u / (u / enhancement + x / L)


xf_boost = integrate(boosted_rate, x0, [30 * s])[-1]

# Temperature error, with rough activation energies in eV.
energy_v, energy_B, energy_s = 2.0, 1.2, 5.0
kB = constants.k / constants.e
warm = temperature + 5.0
beta_change = (1 / temperature - 1 / warm) / kB
v_warm = v * np.exp(energy_v * beta_change)
L_warm = B * np.exp(energy_B * beta_change) / (2 * v_warm)
s_warm = s * np.exp(-energy_s * beta_change)
xf_warm = final_thickness(v_warm, L_warm, s, x0)
xf_warm_s = final_thickness(v_warm, L_warm, s_warm, x0)

print(f"Temperature: {temperature:.0f} K")
print(f"Linear rate v: {v:.1f} nm/h")
print(f"Length L = D0/k: {L:.1f} nm")
print(f"Ageing time s: {s:.1f} h")
print(f"Initial thickness x0: {x0:.1f} nm")
print(f"Length ell = v s: {ell:.1f} nm")
print(f"Parabolic constant B: {B:.0f} nm^2/h")
print(f"Coefficient a: {(L + x0 - ell) / ell:.4f}")
w_arg = (L + x0 - ell) / ell * np.exp(x0 / ell - 1)
print(f"Lambert argument at u=0: {w_arg:.4f}")
print(f"Lambert value W0: {lambertw(w_arg).real:.4f}")
print(f"Final thickness xf: {xf:.2f} nm")
print(f"Upper bound on xf: {upper_bound:.2f} nm")
print(f"Time to 99% of xf: {t99:.2f} h")
for t, xa, xu in zip(table_times, aged, unaged):
    print(f"t={t:.0f} h: u={np.exp(-t / s):.5f}, aged {xa:.2f} nm, "
          f"unaged {xu:.2f} nm")
print(f"Gap to xf at {t_late:.0f} h, integrated: {gap_num:.5f} nm")
print(f"Gap to xf at {t_late:.0f} h, formula: {gap_formula:.5f} nm")
print(f"Largest error of x(t) formula / ell: {worst:.1e}")
print(f"L/ell={small_L:.0e}: xf/ell {x_small:.5f}, limit {small_limit:.5f}")
print(f"L/ell={large_L:.0e}: xf/ell {x_large:.3f}, limit {large_limit:.3f}")
for fraction, x10, x40 in residual_results:
    print(f"Residual D fraction {fraction:.2f}: {x10:.1f} nm at 10 h, "
          f"{x40:.1f} nm at 40 h")
print(f"Hyperbolic ageing, x^2 gain / log law: {hyper_ratio:.6f}")
print(f"xf, layers age from birth: {xf_layers:.2f} nm")
print(f"Same by explicit layer sum: {xf_layer_sum:.2f} nm")
print(f"xf, k ages with D: {xf_both:.2f} nm")
print(f"Fast-growth boost of k: {boost:.1f}, range {boost_length:.1f} nm")
print(f"xf with fast initial growth: {xf_boost:.2f} nm")
print(f"Activation energies v, B, s: {energy_v:.1f}, {energy_B:.1f}, "
      f"{energy_s:.1f} eV")
print(f"xf at +5 K, s fixed: {xf_warm:.2f} nm")
print(f"xf at +5 K, s activated: {xf_warm_s:.2f} nm (s={s_warm:.3f} h)")
print(f"Stored oxidant, C/N={ratio_1:.3f}: shift {shift_1:.4f} nm")
print(f"Stored oxidant, C/N={ratio_2:.3f}: shift {shift_2:.4f} nm")
print(f"Late profile, deviation from line: {profile_error:.1e} of C")
print(f"Rough real C/N: {real_ratio:.1e}, shift {real_shift:.1e} nm")
print("checks complete")
```

Output:

```
Temperature: 1273 K
Linear rate v: 70.0 nm/h
Length L = D0/k: 80.0 nm
Ageing time s: 2.0 h
Initial thickness x0: 20.0 nm
Length ell = v s: 140.0 nm
Parabolic constant B: 11200 nm^2/h
Coefficient a: -0.2857
Lambert argument at u=0: -0.1212
Lambert value W0: -0.1394
Final thickness xf: 120.49 nm
Upper bound on xf: 151.00 nm
Time to 99% of xf: 8.69 h
t=1 h: u=0.60653, aged 61.80 nm, unaged 65.60 nm
t=2 h: u=0.36788, aged 85.52 nm, unaged 100.00 nm
t=4 h: u=0.13534, aged 107.81 nm, unaged 154.09 nm
t=8 h: u=0.01832, aged 118.78 nm, unaged 235.59 nm
t=16 h: u=0.00034, aged 120.46 nm, unaged 354.97 nm
Gap to xf at 16 h, integrated: 0.03118 nm
Gap to xf at 16 h, formula: 0.03118 nm
Largest error of x(t) formula / ell: 1.6e-09
L/ell=1e-03: xf/ell 0.04407, limit 0.04405
L/ell=1e+06: xf/ell 11.467, limit 11.265
Residual D fraction 0.01: 123.0 nm at 10 h, 136.4 nm at 40 h
Residual D fraction 0.10: 147.3 nm at 10 h, 232.5 nm at 40 h
Residual D fraction 0.50: 216.2 nm at 10 h, 443.4 nm at 40 h
Hyperbolic ageing, x^2 gain / log law: 1.000000
xf, layers age from birth: 136.75 nm
Same by explicit layer sum: 136.75 nm
xf, k ages with D: 100.00 nm
Fast-growth boost of k: 3.0, range 7.0 nm
xf with fast initial growth: 120.84 nm
Activation energies v, B, s: 2.0, 1.2, 5.0 eV
xf at +5 K, s fixed: 124.02 nm
xf at +5 K, s activated: 112.33 nm (s=1.673 h)
Stored oxidant, C/N=0.004: shift -0.0514 nm
Stored oxidant, C/N=0.002: shift -0.0257 nm
Late profile, deviation from line: 1.8e-05 of C
Rough real C/N: 2.3e-06, shift -2.9e-05 nm
checks complete
```
